# Relaxation-Time Thermal Conductivity from Green-Kubo for Travelling Phonons: test program

```python
"""
Result under test: for classical travelling phonons whose energy fluctuations
decay independently as exp(-t/tau), the Green-Kubo conductivity is
    kappa_xx = (kB/V) * sum over modes of v_x**2 * tau.
V: crystal volume, v_x: group velocity, tau: energy lifetime, D: mass-weighted
force-constant matrix, w: mass-weighted displacements, J = w.B.(dw/dt): heat
current with B_ij = (x_i-x_j) D_ij / 2. Travelling energy of a mode with
coordinate Q: E = |omega Q + i dQ/dt|**2 / 2. Standing energy: U = (E_q+E_-q)/2.
Small chains use reduced units (spring = 1, lattice constant = 1, kB T = 1).
The three-dimensional crystal uses nm and ps internally.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag, expm, solve_continuous_lyapunov

rng = np.random.default_rng(7)


def ring(masses, spacing):
    """Real-space D and B of a periodic chain with unit springs."""
    n = len(masses)
    D = np.diag(2.0 / masses)
    B = np.zeros((n, n))
    for i in range(n):
        j = (i + 1) % n
        d = -1.0 / np.sqrt(masses[i] * masses[j])
        D[i, j] += d
        D[j, i] += d
        B[i, j] += 0.5 * (-spacing) * d
        B[j, i] += 0.5 * spacing * d
    return D, B


def green_kubo(D, B, friction, uniform, time=None):
    """Integral of <J(t)J(0)> at kB T = 1 for a crystal with a friction bath.

    The rank-one term pins the centre of mass, which carries no heat current.
    Gaussian statistics reduce the correlation function to matrix traces.
    """
    n = len(D)
    Dp = D + np.trace(D) / n * np.outer(uniform, uniform)
    K = np.block([[np.zeros((n, n)), np.eye(n)], [-Dp, -friction]])
    C = block_diag(np.linalg.inv(Dp), np.eye(n))
    S = 0.5 * np.block([[np.zeros((n, n)), B], [B.T, np.zeros((n, n))]])
    CSC = C @ S @ C
    X = solve_continuous_lyapunov(K.T, -S)
    integral = 2 * np.trace(X @ CSC)
    if time is None:
        return integral
    F = expm(K * time)
    return integral, 2 * np.trace(S @ F @ CSC @ F.T), 2 * np.trace(S @ CSC)


# --- Thermal statistics of travelling and standing energies, monatomic chain
n_chain, n_samples = 8, 400000
D, B = ring(np.ones(n_chain), 1.0)
val, vec = np.linalg.eigh(D)
w = (rng.standard_normal((n_samples, n_chain - 1)) / np.sqrt(val[1:])) @ vec[:, 1:].T
wd = rng.standard_normal((n_samples, n_chain))
q = 2 * np.pi * np.arange(1, n_chain) / n_chain
phase = np.exp(-1j * np.outer(np.arange(n_chain), q)) / np.sqrt(n_chain)
Q, P = w @ phase, wd @ phase
om = 2 * np.sin(q / 2)
vel = np.cos(q / 2)
E = 0.5 * abs(om * Q + 1j * P) ** 2
U = 0.5 * (om**2 * abs(Q) ** 2 + abs(P) ** 2)
J = np.sum((w @ B) * wd, axis=1)
cov = np.cov(E.T)
# Sampling error of a variance is about 0.005 here; 0.03 is a safe bound.
assert np.allclose(cov, np.eye(n_chain - 1), atol=0.03)
assert np.allclose(E.mean(axis=0), 1, atol=0.01)
assert abs(U[:, 0].var() - 0.5) < 0.015
assert np.allclose(J, E @ vel, atol=1e-9)
assert np.max(abs(U @ vel)) < 1e-9 and J.std() > 0.5
print(f"chain: mean travelling energy = {E[:, 0].mean():.3f} kB T")
print(f"chain: variance of travelling energy = {cov[0, 0]:.3f} (kB T)^2")
print(f"chain: covariance of E(q), E(-q) = {cov[0, -1]:.3f} (kB T)^2")
print(f"chain: variance of standing energy = {U[:, 0].var():.3f} (kB T)^2")

# --- Cross-branch current averages out: diatomic chain in real space
n_cells = 8
masses = np.tile([1.0, 2.0], n_cells)
D, B = ring(masses, 0.5)
uniform = np.sqrt(masses / masses.sum())
val, vec = np.linalg.eigh(D)
om_real, vec = np.sqrt(val[1:]), vec[:, 1:]
w0 = vec @ (rng.standard_normal(len(om_real)) / om_real)
wd0 = vec @ rng.standard_normal(len(om_real))
times = np.linspace(0, 4000, 40001)
c, s = np.cos(np.outer(times, om_real)), np.sin(np.outer(times, om_real))
a0, b0 = vec.T @ w0, vec.T @ wd0
wt = (c * a0 + s * b0 / om_real) @ vec.T
wdt = (c * b0 - s * a0 * om_real) @ vec.T
J_t = np.sum((wt @ B) * wdt, axis=1)
window = np.sin(np.pi * times / times[-1]) ** 2
J_average = np.sum(window * J_t) / window.sum()


def cell_matrix(k):
    off = -2 * np.cos(k / 2) / np.sqrt(2.0)
    return np.array([[2.0, off], [off, 1.0]])


J_modes, sum_v2 = 0.0, 0.0
positions = 0.5 * np.arange(2 * n_cells)
for k in 2 * np.pi * np.arange(1, n_cells) / n_cells:
    lam, e = np.linalg.eigh(cell_matrix(k))
    h = 1e-4
    v = (np.sqrt(np.linalg.eigvalsh(cell_matrix(k + h)))
         - np.sqrt(np.linalg.eigvalsh(cell_matrix(k - h)))) / (2 * h)
    ph = np.exp(-1j * k * positions) / np.sqrt(n_cells)
    Qk = e.T @ (w0 * ph).reshape(n_cells, 2).sum(axis=0)
    Pk = e.T @ (wd0 * ph).reshape(n_cells, 2).sum(axis=0)
    J_modes += np.sum(v * 0.5 * abs(np.sqrt(lam) * Qk + 1j * Pk) ** 2)
    sum_v2 += np.sum(v**2)
ripple = J_t.std()
# Finite differences for v and the finite time window limit the agreement.
assert abs(J_average - J_modes) < 1e-5
assert ripple > 1e-2
print(f"diatomic: time-averaged current = {J_average:.5f} reduced units")
print(f"diatomic: sum of v E = {J_modes:.5f} reduced units")
print(f"diatomic: rms oscillating current = {ripple:.5f} reduced units")

excess = []
for g in (0.04, 0.02):
    gk = green_kubo(D, B, g * np.eye(2 * n_cells), uniform)
    excess.append(gk * g / sum_v2 - 1)
    print(f"diatomic: relative excess at damping {g:.2f} = {excess[-1]:.3e}")
assert excess[1] > 0 and abs(excess[0] / excess[1] - 4) < 0.2
print(f"diatomic: excess ratio on doubling damping = {excess[0] / excess[1]:.3f}")

# --- Simple cubic crystal with Cartesian polarizations
a_nm, mass_u, k_long, k_trans, T = 0.3, 50.0, 20.0, 5.0, 600.0
gamma0, gamma2 = 0.05, 1.0
kB = const.k
mass = mass_u * const.atomic_mass
to_ps2 = 1e-24 / mass
om_max = np.sqrt(4 * (k_long + 2 * k_trans) * to_ps2)
cell_volume = (a_nm * 1e-9) ** 3
print(f"lattice constant = {a_nm} nm")
print(f"atomic mass = {mass_u} u")
print(f"longitudinal spring = {k_long} N/m")
print(f"transverse spring = {k_trans} N/m")
print(f"temperature = {T} K")
print(f"gamma0 = {gamma0} 1/ps")
print(f"gamma2 = {gamma2} 1/ps")
print(f"maximum angular frequency = {om_max:.3f} rad/ps")


def phonons(theta, pol):
    """Frequency (rad/ps), v_x (nm/ps), lifetime (ps); theta = q times a."""
    springs = [k_long if ax == pol else k_trans for ax in range(3)]
    om2 = sum(4 * k * to_ps2 * np.sin(t / 2) ** 2 for k, t in zip(springs, theta))
    omega = np.sqrt(om2)
    safe = np.where(omega > 1e-9, omega, 1.0)
    v = springs[0] * to_ps2 * a_nm * np.sin(theta[0]) / safe
    v = np.where(omega > 1e-9, v, 0.0)
    return omega, v, 1 / (gamma0 + gamma2 * om2 / om_max**2)


def crystal(n, pol):
    """Real-space D and B for one polarization of an n*n*n periodic cell."""
    index = np.arange(n**3).reshape(n, n, n)
    i = index.ravel()
    D, B = np.zeros((n**3, n**3)), np.zeros((n**3, n**3))
    for axis in range(3):
        j = np.roll(index, -1, axis).ravel()
        k = (k_long if axis == pol else k_trans) * to_ps2
        D[i, i] += 2 * k
        D[i, j] -= k
        D[j, i] -= k
        if axis == 0:
            B[i, j] += 0.5 * a_nm * k
            B[j, i] -= 0.5 * a_nm * k
    return D, B


# One phonon along x, longitudinal, halfway to the zone boundary
half = [np.array(np.pi / 2), np.array(0.0), np.array(0.0)]
om1, v1, tau1 = (float(x) for x in phonons(half, 0))
h = 1e-4
om_up = phonons([half[0] + h, half[1], half[2]], 0)[0]
om_dn = phonons([half[0] - h, half[1], half[2]], 0)[0]
assert abs((om_up - om_dn) / (2 * h) * a_nm - v1) < 1e-6
print(f"sample phonon: angular frequency = {om1:.3f} rad/ps")
print(f"sample phonon: group velocity = {v1:.3f} nm/ps")
print(f"sample phonon: energy lifetime = {tau1:.3f} ps")
print(f"sample phonon: mean free path = {v1 * tau1:.3f} nm")
print(f"sample phonon: v^2 tau = {v1**2 * tau1:.3f} nm^2/ps")

# Periodic cell: real-space Green-Kubo against the phonon sum
n, t_probe = 5, 1.0
uniform = np.ones(n**3) / np.sqrt(n**3)
theta = np.meshgrid(*[2 * np.pi * np.arange(n) / n] * 3, indexing="ij")
gk_total = corr_t = corr_0 = 0.0
for pol, copies in ((0, 1), (1, 2)):  # y and z polarizations are equivalent
    D, B = crystal(n, pol)
    G = gamma0 * np.eye(n**3) + gamma2 * D / om_max**2
    result = green_kubo(D, B, G, uniform, t_probe)
    gk_total += copies * result[0]
    corr_t += copies * result[1]
    corr_0 += copies * result[2]
modes = [phonons(theta, pol) for pol in range(3)]
omega, v, tau = (np.concatenate([m[k].ravel() for m in modes]) for k in range(3))
factor = kB * 1e-6 / (n**3 * cell_volume)
kappa_gk, kappa_sum = factor * gk_total, factor * np.sum(v**2 * tau)
decay_modes = np.sum(v**2 * np.exp(-t_probe / tau)) / np.sum(v**2)
assert abs(kappa_gk / kappa_sum - 1) < 1e-6
assert abs(corr_0 / np.sum(v**2) - 1) < 1e-6
assert abs(corr_t / corr_0 - decay_modes) < 1e-6
print(f"125-atom cell: real-space Green-Kubo = {kappa_gk:.6f} W/(m K)")
print(f"125-atom cell: phonon sum = {kappa_sum:.6f} W/(m K)")
print(f"cell: real-space C_J(1 ps)/C_J(0) = {corr_t / corr_0:.6f}")
print(f"cell: phonon-sum C_J(1 ps)/C_J(0) = {decay_modes:.6f}")

# In-scattering: even part restores energy, odd part remembers momentum
keep = omega > 1e-9
rate, vk = 1 / tau[keep], v[keep]
p = np.tile(np.sin(theta[0]).ravel(), 3)[keep]
R = np.diag(rate) - np.outer(rate, rate) / rate.sum()
R_odd = R - 0.5 * np.outer(rate * p, rate * p) / np.sum(rate * p**2)
base = np.sum(vk**2 / rate)
even_ratio = vk @ np.linalg.pinv(R, hermitian=True) @ vk / base
odd_ratio = vk @ np.linalg.pinv(R_odd, hermitian=True) @ vk / base
assert np.max(abs(R.sum(axis=0))) < 1e-10
assert np.max(abs(R_odd.sum(axis=0))) < 1e-10
assert abs(even_ratio - 1) < 1e-8 and odd_ratio > 1.01
print(f"energy-conserving even in-scattering: kappa ratio = {even_ratio:.6f}")
print(f"half-strength odd in-scattering: kappa ratio = {odd_ratio:.4f}")


# Bulk limit on a midpoint grid
def bulk(n_grid):
    line = 2 * np.pi * (np.arange(n_grid) + 0.5) / n_grid
    th = np.meshgrid(line, line, line, indexing="ij")
    parts, v2, bose = [], 0.0, 0.0
    for pol in range(3):
        om_b, v_b, tau_b = phonons(th, pol)
        x = const.hbar * om_b * 1e12 / (kB * T)
        heat = (x / 2 / np.sinh(x / 2)) ** 2
        parts.append(kB * 1e-6 / cell_volume * np.mean(v_b**2 * tau_b))
        bose += kB * 1e-6 / cell_volume * np.mean(heat * v_b**2 * tau_b)
        v2 += np.mean(v_b**2) / 3
    return np.array(parts), v2, bose


coarse, _, _ = bulk(40)
parts, v2, bose = bulk(60)
kappa = parts.sum()
heat_capacity = 3 * kB / cell_volume
assert abs(coarse.sum() / kappa - 1) < 1e-3
assert abs(parts[1] / parts[2] - 1) < 1e-10
assert bose < kappa
print(f"classical heat capacity = {heat_capacity:.4e} J/(m^3 K)")
print(f"mean square v_x = {v2:.4f} nm^2/ps^2")
print(f"v_x^2-weighted mean lifetime = {kappa / (heat_capacity * v2 * 1e-6):.4f} ps")
print(f"bulk kappa, 40^3 grid = {coarse.sum():.4f} W/(m K)")
print(f"bulk kappa, 60^3 grid = {kappa:.4f} W/(m K)")
print(f"bulk kappa = {kappa * 0.01:.5f} W/(cm K)")
print(f"part from x polarization = {parts[0]:.4f} W/(m K)")
print(f"part from y polarization = {parts[1]:.4f} W/(m K)")
print(f"part from z polarization = {parts[2]:.4f} W/(m K)")
print(f"hbar omega_max/(kB T) = {const.hbar * om_max * 1e12 / (kB * T):.4f}")
print(f"kappa with Bose heat capacities = {bose:.4f} W/(m K)")
print("all good")
```

Running it gives:

```
chain: mean travelling energy = 0.999 kB T
chain: variance of travelling energy = 1.003 (kB T)^2
chain: covariance of E(q), E(-q) = 0.001 (kB T)^2
chain: variance of standing energy = 0.501 (kB T)^2
diatomic: time-averaged current = 0.12106 reduced units
diatomic: sum of v E = 0.12106 reduced units
diatomic: rms oscillating current = 1.83418 reduced units
diatomic: relative excess at damping 0.04 = 2.692e-03
diatomic: relative excess at damping 0.02 = 6.771e-04
diatomic: excess ratio on doubling damping = 3.976
lattice constant = 0.3 nm
atomic mass = 50.0 u
longitudinal spring = 20.0 N/m
transverse spring = 5.0 N/m
temperature = 600.0 K
gamma0 = 0.05 1/ps
gamma2 = 1.0 1/ps
maximum angular frequency = 38.017 rad/ps
sample phonon: angular frequency = 21.949 rad/ps
sample phonon: group velocity = 3.292 nm/ps
sample phonon: energy lifetime = 2.609 ps
sample phonon: mean free path = 8.589 nm
sample phonon: v^2 tau = 28.278 nm^2/ps
125-atom cell: real-space Green-Kubo = 6.198509 W/(m K)
125-atom cell: phonon sum = 6.198509 W/(m K)
cell: real-space C_J(1 ps)/C_J(0) = 0.633356
cell: phonon-sum C_J(1 ps)/C_J(0) = 0.633356
energy-conserving even in-scattering: kappa ratio = 1.000000
half-strength odd in-scattering: kappa ratio = 1.4792
classical heat capacity = 1.5341e+06 J/(m^3 K)
mean square v_x = 1.7275 nm^2/ps^2
v_x^2-weighted mean lifetime = 3.0735 ps
bulk kappa, 40^3 grid = 8.1471 W/(m K)
bulk kappa, 60^3 grid = 8.1450 W/(m K)
bulk kappa = 0.08145 W/(cm K)
part from x polarization = 6.6963 W/(m K)
part from y polarization = 0.7244 W/(m K)
part from z polarization = 0.7244 W/(m K)
hbar omega_max/(kB T) = 0.4840
kappa with Bose heat capacities = 8.1015 W/(m K)
all good
```
